# Why Growth Does Not Use Up an Emerging Screw Dislocation

A calculation of film growth by step motion must decide how to treat the step that starts at a screw dislocation. It can be entered as initial data, a length of edge that disappears once it has swept the surface, or as a step with one end held at the dislocation for the whole run. For the film computed below, whose islands face a nucleation barrier of about 280 \(kT\), the first choice ends growth within one layer. The second builds 100 nm in about two hours.

The first choice rests on a plausible argument: growth consists of filling in steps, a dislocation supplies a step, so growth fills in that step and exhausts the source. Four columns of atoms suffice to refute it.

## A counter-example with four columns

Let a screw dislocation run vertically between four neighbouring columns A, B, C and D, taken counterclockwise. Its Burgers length \(b\) equals one layer height \(a\). On a circuit around the line the lattice planes rise by \(b\), so the elastic displacement is

\[
u_z=\frac{b\theta}{2\pi}.
\]

The columns stand at \(\theta=45^\circ,135^\circ,225^\circ,315^\circ\). In units of \(b\), their heights are \(z=n+\theta/2\pi\), where the integer \(n\) counts attached units. With all \(n=0\),

\[
(z_A,z_B,z_C,z_D)=\left(\tfrac18,\tfrac38,\tfrac58,\tfrac78\right).
\]

A new unit needs a lateral neighbour at about its own level. The rule is therefore that a column can grow if an adjacent column is more than \(1/2\) higher. This forbids nucleation of an island on a flat terrace.

Column A has D as a neighbour, and \(z_D-z_A=3/4\), so A can grow. The neighbours of B, C and D are at most \(1/4\) higher, so these columns cannot. After A grows,

\[
(z_A,z_B,z_C,z_D)=\left(\tfrac98,\tfrac38,\tfrac58,\tfrac78\right).
\]

Now \(z_A-z_B=3/4\), and B is the one column that can grow. Its growth opens C, and that of C opens D. After four attachments,

\[
(z_A,z_B,z_C,z_D)=\left(\tfrac98,\tfrac{11}8,\tfrac{13}8,\tfrac{15}8\right).
\]

Every height has risen by 1 and every difference is back at its initial value. A is open again. The step has gone round once, a layer has been added, and the same step remains.

Without the dislocation, take heights \((1,1,0,0)\). C and D can grow because each has a higher neighbour. Afterwards the heights are \((1,1,1,1)\), no column is open, and growth stops. The argument from exhaustion is right for this step, which has no end held inside the surface.

The contrast survives on a square of 576 columns. In each time interval, or tick, every open column received a unit with probability \(1/2\). A perfect crystal with half its columns one layer higher took up 288 units, the missing half-layer, and stopped. With one screw at the centre, the surface gained 57.1 layers on average in 500 ticks and still had open sites. When all open columns were filled simultaneously, the surface, after an initial run of 300 ticks, repeated its whole shape every 4 ticks, one layer higher.

## The general statement

Consider a perfect dislocation, whose Burgers vector \(\mathbf b\) is a lattice vector, emerging through a surface with unit normal \(\mathbf n\) and lattice-plane spacing \(a\). The normal component is a whole number of spacings:

\[
\mathbf b\cdot\mathbf n=ma .
\]

**As long as the line keeps meeting the surface, attachment or removal of whole units in registry with the crystal leaves the signed number of step ends at the emergence point equal to \(m\), up to the sign convention. If \(|m|=1\) and the line is normal to the surface, each turn of a steadily rotating step adds one layer, restores the surface shape and lengthens the line by \(a\).**

If \(\mathbf b\) lies in the surface plane, then \(m=0\) and no step is forced to end there.

### Proof that the step end survives

Write the height of column \(i\), in units of \(a\), as \(z_i=n_i+\phi_i\). The offset \(\phi_i\) comes from the elastic displacement and \(n_i\) is an integer. For neighbours \(i\) and \(j\), split the height difference into the nearest integer \(J_{ij}\) and a remainder:

\[
z_j-z_i=J_{ij}+\epsilon_{ij},\qquad -\tfrac12<\epsilon_{ij}<\tfrac12 .
\]

The integer \(J_{ij}\) counts the steps crossed between the columns; the remainder is the gentle slope of the distorted planes.

Now go once counterclockwise round a closed chain of columns enclosing the line. Each height occurs once with a plus sign and once with a minus sign, so the differences sum to zero:

\[
0=\sum(z_j-z_i)=\sum J_{ij}+\sum\epsilon_{ij},
\qquad
\sum J_{ij}=-\sum\epsilon_{ij}.
\]

The value of the last sum follows from the Burgers vector. Choose the chain wide enough that a lattice plane, followed from one column to the next, rises or falls by less than half a layer. This rise differs from \(z_j-z_i\) by an integer, so it is the remainder \(\epsilon_{ij}\). Over the whole circuit the plane rises by \(\mathbf b\cdot\mathbf n=ma\), with the sign of \(\mathbf b\) defined by this circuit. Hence

\[
\sum\epsilon_{ij}=m,\qquad \sum J_{ij}=-m .
\]

Suppose that column \(k\) gains a unit. Differences ending at \(k\) rise by 1 and those starting there fall by 1. Their nearest integers change by the same amounts, so no \(\epsilon_{ij}\) changes, and \(\sum J_{ij}\) remains \(-m\). Removing a unit reverses the signs and gives the same conclusion.

For the four columns, each remainder is \(1/4\), including that from D to A, where \(1/8-7/8=-1+1/4\). The remainders sum to \(m=1\) and the step jumps to \(-1\). A counterclockwise walk climbs one layer along the sloping planes and must descend one step to return to its starting height.

A step crossing the chain twice contributes \(+1\) and \(-1\). A non-zero sum therefore requires a step that enters the enclosed region and ends there. Growth can move this step, bend it or wind it up, but cannot remove its end.

### Proof that one turn adds one layer

Let the line be normal to the surface, so that its emergence point stays in place, and let the rotating step be \(\theta=\psi(r)+\Omega t\), with angular frequency \(\Omega\) and one value of \(\psi\) at each radius. It passes a fixed point \((r,\theta_0)\) whenever

\[
\psi(r)+\Omega t=\theta_0+2\pi p,\qquad p\ \text{an integer}.
\]

Successive passages are separated by \(T=2\pi/\Omega\). Each adds one layer, and after \(T\) the curve has returned to its initial position. Since a dislocation line cannot end inside the crystal, it has continued through the new layer and is longer by \(a\).

A line inclined at an angle \(\chi\) to the normal, and continuing straight, lengthens by \(a/\cos\chi\) per layer. Its emergence point also moves sideways by \(a\tan\chi\). The count of step ends is unchanged on any chain that still encloses the line, but the centre of the spiral travels with the emergence point.

### How the source can be lost

Small elastic relaxation does no harm: \(\sum\epsilon_{ij}\) is an integer and cannot change gradually. It can change if the dislocation crosses the chain. The source is lost if the line leaves through a side face or meets a partner of opposite sign.

The lattice shows the second case. Two opposite screws ten columns apart gave 36.9 layers in 300 ticks, with both step ends still present. The dislocations were then removed as if they had annihilated. The surface filled its remaining hollows, an average of 2.11 layers, became flat and stopped. The source was lost through annihilation, not through the preceding growth.

## Preserved does not mean active

A step end can persist without producing growth, because bending a step costs energy. Let \(\gamma\) be the step free energy per length and \(\Delta\mu\) the free energy gained per attached unit, which occupies area \(a^2\). A round island of radius \(r\) has free energy

\[
G=2\pi r\gamma-\frac{\pi r^2\Delta\mu}{a^2}.
\]

Setting its derivative to zero gives

\[
2\pi\gamma-\frac{2\pi r\Delta\mu}{a^2}=0,
\qquad r_c=\frac{\gamma a^2}{\Delta\mu}.
\]

Since \(\Delta\mu/a^2=\gamma/r_c\), the barrier is

\[
G_c=2\pi\gamma r_c-\pi\gamma r_c=\pi\gamma r_c
=\frac{\pi\gamma^2a^2}{\Delta\mu}.
\]

The same radius decides whether an opposite pair can work. Let the step between them, a distance \(d\) apart, bow into an arc of half-angle \(\varphi\). Its radius, length and swept area are

\[
R=\frac{d}{2\sin\varphi},\quad
\ell=2R\varphi,\quad
S=R^2(\varphi-\sin\varphi\cos\varphi).
\]

Because \(dR/d\varphi=-R\cot\varphi\),

\[
\frac{d\ell}{d\varphi}=2R(1-\varphi\cot\varphi),
\]

\[
\begin{aligned}
\frac{dS}{d\varphi}
&=-2R^2\cot\varphi(\varphi-\sin\varphi\cos\varphi)+2R^2\sin^2\varphi\\
&=2R^2(1-\varphi\cot\varphi).
\end{aligned}
\]

The last line uses \(\cos^2\varphi+\sin^2\varphi=1\). The free energy \(F=\gamma(\ell-S/r_c)\) therefore obeys

\[
\frac{dF}{d\varphi}=2\gamma R(1-\varphi\cot\varphi)
\left(1-\frac{R}{r_c}\right).
\]

The first bracket is positive for \(0<\varphi<\pi\). The smallest radius, \(d/2\), occurs at the semicircle. If \(d>2r_c\), then \(R>r_c\) throughout and the step bows out downhill in energy. If \(d<2r_c\), it meets a barrier: both step ends persist, but the pair is blocked. The lattice rule has no step energy and so lacks this threshold.

## How fast the source turns

Attaching area \(a^2\) to an edge of curvature \(\kappa\), positive for a convex step, lengthens the edge by \(\kappa a^2\). The net gain per unit is

\[
\Delta\mu-\gamma\kappa a^2=\Delta\mu(1-r_c\kappa).
\]

For an isotropic step with speed proportional to this gain,

\[
V=v(1-r_c\kappa),
\]

where \(v\) is the straight-step speed. This local law assumes slow attachment and fast terrace diffusion, so that all steps see nearly the same adatom density.

Measure length in \(r_c\) and time in \(r_c/v\), and let \(\omega\) be the angular frequency in these units. Let the step rotate counterclockwise with its outer part trailing, its tangent turned clockwise from the radius by \(\alpha\). The pattern moves sideways at \(\omega r\), with component \(\omega r\cos\alpha\) normal to the step.

Along arc length \(l\), \(dr/dl=\cos\alpha\) and \(d\theta/dl=-\sin\alpha/r\). The tangent points at angle \(\theta-\alpha\), so

\[
\kappa=-\frac{d(\theta-\alpha)}{dl}
=\frac{\sin\alpha}{r}+\cos\alpha\frac{d\alpha}{dr}
=\frac1r\frac{d(r\sin\alpha)}{dr}.
\]

Put \(s=r\sin\alpha\), so that \(r\cos\alpha=\sqrt{r^2-s^2}\). Equating the two normal speeds gives

\[
\omega\sqrt{r^2-s^2}=1-\frac1r\frac{ds}{dr},
\qquad
\frac{ds}{dr}=r\left[1-\omega\sqrt{r^2-s^2}\right].
\]

Near the centre the root vanishes, so \(s\simeq r^2/2\) and \(\kappa\simeq1\). The step has zero speed there, as its fixed end requires. Far out, a spiral has \(\alpha\to\pi/2\), hence \(ds/dr\to1\) and

\[
r\cos\alpha\simeq\frac{1-1/r}{\omega}.
\]

These two conditions select \(\omega\). In the numerical integration from the centre, too small a value made the step turn tangential at finite radius, and too large a value made \(s\) collapse. The dividing value was \(\omega=0.33096\).

For the distant spacing, divide \(d\theta/dl\) by \(dr/dl\) and use \(\sin\alpha\to1\):

\[
\frac{d\theta}{dr}=-\frac{\tan\alpha}{r}
\simeq-\frac{1}{r\cos\alpha}\to-\omega,
\qquad
\frac{\lambda}{r_c}=\frac{2\pi}{\omega}=18.985 .
\]

A separate time-dependent calculation of the same velocity law began with a spiral of spacing \(4\pi r_c\), about one third too tight. Between times 100 and 120 its frequency was 0.33102 both near the core and at about \(30r_c\). The spacing outward from \(25r_c\) was \(18.483r_c\). It is below the distant value because curvature still slows the turns there by the factor \(1-1/r\), a few percent.

In ordinary units,

\[
T=\frac{2\pi r_c}{\omega v},\qquad
\lambda=vT,\qquad
\text{growth rate}=\frac aT=\frac{av}{\lambda}.
\]

## A strontium titanate film

Take a SrTiO\(_3\)(001) film at 1000 K and a screw one unit cell high, normal to the surface. The rough model inputs are \(a=0.39\) nm, \(\gamma=1\) eV/nm, \(\Delta\mu=0.020\) eV per cell, \(v=5\) nm/s and shear modulus \(\mu=120\) GPa. Then

\[
r_c=\frac{1\times0.39^2}{0.020}=7.6\ \text{nm},\qquad
\lambda=18.985\times7.605=144\ \text{nm},
\]

\[
T=\frac{144.4}{5}=29\ \text{s},\qquad
\frac aT=\frac{0.39}{28.88}=0.0135\ \text{nm/s}=0.81\ \text{nm/min}.
\]

The hillock slope is \(0.39/144.4\), or \(0.155^\circ\). A 100 nm film needs \(100/0.39=256\) turns and about 2.1 h. During this time the dislocation becomes 100 nm longer. Without strain, an opposite pair must be more than \(2r_c=15\) nm apart to operate. The pair's strain field resists the bowing of the step and raises this limit, by roughly 3 to 5 nm, depending on the core cutoff and on whether the bulk strain field or its form at a free surface is used.

The island barrier is 24 eV, or about 280 \(kT\), with a Boltzmann factor near \(10^{-120}\). Under these conditions a perfect terrace would wait for steps that do not arrive.

### What pays for the longer line

The shear strain \(b/2\pi r\) stores energy density \(\mu b^2/8\pi^2r^2\). Integrating over one new layer, with \(b=a\), gives

\[
E=a\int_{r_h}^{\lambda}\frac{\mu a^2}{8\pi^2r^2}\,2\pi r\,dr
=\frac{\mu a^3}{4\pi}\ln\frac{\lambda}{r_h}.
\]

For the inner radius, consider a hole along the core. Widening it by \(dr\) in one layer costs \(2\pi\gamma\,dr\) in step energy and releases \(2\pi ra\,dr\) times the elastic energy density. Neglecting \(\Delta\mu\), the balance is

\[
\gamma=ra\frac{\mu a^2}{8\pi^2r^2},
\qquad r_h=\frac{\mu a^3}{8\pi^2\gamma}=0.56\ \text{nm}.
\]

Thus \(E\) is about 20 eV per turn. The layer added within radius \(\lambda\) releases about 9000 eV, some hundreds of times as much. The dislocation supplies neither atoms nor energy. Both come from the supersaturated vapour or adatom population; the dislocation supplies a place to attach.

### Size of the neglected effects

Strain reduces the gain per unit near the core and adds \(-r_hr_c/r^2\) to the bracket in the velocity law. With the step starting radially at \(r_h\), this slows rotation by about 12%. At fixed \(v\), period and spacing grow by about 13%, to 33 s and 163 nm. Since \(r_h\) is little more than one lattice spacing, this use of continuum elasticity is an estimate.

Replacing the linear driving force by the difference of exponentials for attachment and detachment changes the speed by at most 2.9% of \(v\), for curvatures between 0 and \(1/r_c\). The slow parts of the step near the core gain most in proportion, so the spiral turns about 5% faster. With a diffusion barrier of 1.0 eV, an adatom formation energy of 0.6 eV and an attempt frequency of \(10^{13}\) s\(^{-1}\), the adatom density varies across a terrace by about 3% of its excess over equilibrium. Here \(D=a^2\nu e^{-E/kT}\), with \(\nu\) the attempt frequency per direction and \(E\) the diffusion barrier. If \(\nu\) is shared among four directions, the variation is about 10%. This supports the local law for these inputs only. The barrier is a guess, and the variation rises to 27% at 1.2 eV and 86% at 1.3 eV, where terrace diffusion limits the steps and the local law fails.

Strong anisotropy can be modelled by a square spiral. Advancing a side of length \(L\) by \(\delta\) adds area \(L\delta\) and step length \(2\delta\), so its speed is \(v(1-2r_c/L)\), and it waits until \(L>2r_c\). With \(\gamma\) and \(v\) held fixed, the spacing is \(19.2r_c\), about 1% more than for the round spiral. An error in \(\gamma\) matters more, since \(\lambda\propto\gamma\).

### The model beside real films

The temperature and a rate near 1 nm/min are of the order used in slow oxide epitaxy. The step energy and driving force are much less certain, and 0.020 eV is low for deposition from a vapour. At 0.20 eV, with the other inputs fixed, \(r_c\) falls to 0.76 nm and the island barrier to 2.4 eV, or 28 \(kT\). The continuum spiral is then unreliable, and islands may compete with it. SrTiO\(_3\) deposited near this temperature on substrates of small miscut commonly grows layer by layer through island nucleation, so the numbers above illustrate the low-supersaturation limit rather than typical practice.

Real substrates are also slightly miscut, which supplies a train of parallel steps. At equal \(v\), a surface of small slope \(p\) rises at \(vp\), so the steeper of hillock and miscut rises faster. Let their slopes be \(p_1\) and \(p_0\). At distance \(x\) from the dislocation, up the miscut slope, the two surfaces meet where

\[
vp_1t-p_1x=vp_0t+p_0x,\qquad
x=vt\,\frac{p_1-p_0}{p_1+p_0}.
\]

Down the slope, the last term changes sign and \(x=vt\). For a miscut of \(0.1^\circ\), the terraces are \(0.39/\tan0.1^\circ=223\) nm wide and the miscut steps alone give 0.0087 nm/s, against 0.0135 nm/s for the spiral. The hillock therefore spreads in both directions, uphill at about 1 nm/s, and sets the growth rate wherever it has arrived. If the miscut exceeds the hillock slope of \(0.155^\circ\), \(x\) is negative: the miscut steps overrun the emergence point and set the rate. The count of step ends is the same in both cases.

In many deposition chambers the arriving flux is set, not \(\Delta\mu\). Suppose that spirals cover the surface, all arriving material is incorporated, and \(v\) is proportional to \(\Delta\mu\) at fixed temperature. Since \(\lambda\propto1/\Delta\mu\), the growth rate \(av/\lambda\) varies as \(\Delta\mu^2\), and therefore \(\lambda\) varies as the inverse square root of the flux. With \(\omega\) held fixed, doubling the flux reduces the spacing from 144 to 102 nm; with the exponential law and the strain term included, it falls from about 156 to 113 nm. The source turns twice as fast, and it still has one step end.

The numerical output below lists the inputs and results.

## Computed values

```
Lattice columns: 576
Perfect crystal: units added before arrest = 288
One screw: mean layers in 500 random ticks = 57.1
One screw: step ends before, after = 1, 1
Synchronous repeat = 4 ticks
Height gained per repeat = 1 layer
Opposite pair: layers in 300 ticks = 36.9
After annihilation: layers before arrest = 2.11
Steady omega = 0.33096 v/r_c
Time-evolution omega near core = 0.33102 v/r_c
Time-evolution omega far out = 0.33102 v/r_c
Distant spacing = 18.985 r_c
Simulated spacing starting at 25 r_c = 18.483 r_c
SrTiO3(001), rough model inputs:
Layer height and Burgers length = 0.39 nm
Temperature = 1000 K; kT = 0.0862 eV
Step energy = 1.00 eV/nm
Driving free energy = 0.020 eV per cell
Straight-step speed = 5.0 nm/s
Shear modulus = 120 GPa
Diffusion barrier = 1.0 eV
Adatom formation energy = 0.6 eV
Attempt frequency = 1.0e+13 1/s
Results:
Critical radius = 7.605 nm
Minimum opposite-pair separation = 15.21 nm
Step spacing = 144.4 nm
Rotation period = 28.88 s
Growth rate = 0.01351 nm/s = 0.810 nm/min
Hillock slope = 0.155 degrees
Film thickness = added line length = 100 nm
Turns for film = 256.4
Time for film = 2.06 h
Line-energy cost per turn = 19.61 eV
Layer free-energy gain within one spacing = 8611 eV
Neglected effects:
Island barrier = 23.89 eV = 277 kT
Estimated hollow-core radius = 0.563 nm
Strain change in rotation rate = -11.6 %
Largest linear-law error = 2.90 % of v
Surface diffusivity = 1.39e+07 nm^2/s
Terrace density variation = 2.63 % of excess
Square-spiral spacing = 19.24 r_c = 146.3 nm
```
